# When ordering raises an alloy's resistivity: Rossiter's model: verification in Python

```python
"""
Result under test: in Rossiter's model of an ordering alloy,
    r(S) = [r0 (1 - S^2) + r_ph] / (1 - A S^2),
ordering raises the resistivity exactly when r_ph > r0 (1 - A) / A, 0 < A < 1.
S    long-range order parameter
A    fractional loss of effective carrier number at S = 1
r0   residual resistivity of the fully disordered alloy
r_ph phonon resistivity of the disordered alloy
Scattering rates are given as energies hbar/tau in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
BOHR_ANG = BOHR_M * 1e10
K_EV = sc.k / sc.e
AU_RES = sc.hbar * BOHR_M / sc.e**2 * 1e8   # atomic unit in microohm cm

# Round model parameters
cell = 3.75            # angstrom, fcc with four atoms
disorder_rate = 0.14   # eV, at S = 0
coupling = 0.15        # transport electron-phonon coupling
debye_T = 280.0        # K
order_T = 660.0        # K
melt_T = 1200.0        # K, rough scale
gap = 1.0              # eV, assumed superlattice gap
density = 4 / cell**3  # carriers per cubic angstrom
density_au = density * BOHR_ANG**3


def site_variance(S):
    """Mean occupation variance of an A3B alloy from its sublattices."""
    p_b_site = 0.25 + 0.75 * S
    p_a_site = 0.25 - 0.25 * S
    return (0.25 * p_b_site * (1 - p_b_site)
            + 0.75 * p_a_site * (1 - p_a_site))


def resistivity(S, A, phonon_rate, power=2, b=0.0):
    """Resistivity in microohm cm from rates and carrier number."""
    rate = disorder_rate * site_variance(S) / site_variance(0.0)
    rate += phonon_rate * (1 + b * S**2)
    carriers = density_au * (1 - A * S**power)
    return rate / HARTREE_EV / carriers * AU_RES


def crossing_rate(S, A, power=2, b=0.0):
    """Phonon rate at which ordered and disordered resistivities agree."""
    def difference(g):
        return (resistivity(S, A, g, power, b)
                - resistivity(0.0, A, g, power, b))
    return brentq(difference, 0.0, 100.0, xtol=1e-13)


# Atomic-unit resistivity against the SI Drude expression
r0 = resistivity(0.0, 0.4, 0.0)
tau = sc.hbar / (disorder_rate * sc.e)
r0_si = sc.m_e / (density * 1e30 * sc.e**2 * tau) * 1e8
assert abs(r0 / r0_si - 1) < 1e-6

# Diffuse scattering of random L1_2 lattices, by Fourier transform
rng = np.random.default_rng(4)
size, samples = 16, 200
ix, iy, iz = np.indices((size, size, size))
is_site = (ix + iy + iz) % 2 == 0
is_b_site = (ix % 2 == 0) & (iy % 2 == 0) & (iz % 2 == 0)
half = size // 2
is_bragg = (ix % half == 0) & (iy % half == 0) & (iz % half == 0)
dist = [np.minimum(i, size - i) for i in (ix, iy, iz)]
is_small_q = (np.maximum.reduce(dist) <= 2) & ~is_bragg
diffuse = {}
for S in (0.0, 0.4, 0.8):
    prob = np.where(is_b_site, 0.25 + 0.75 * S, 0.25 - 0.25 * S) * is_site
    occ = (rng.random((samples, size, size, size)) < prob).astype(float)
    power_q = np.abs(np.fft.fftn(occ, axes=(1, 2, 3)))**2
    power_q = power_q.mean(axis=0) / is_site.sum()
    diffuse[S] = power_q[~is_bragg].mean()
    expected = 3 / 16 * (1 - S**2)
    assert abs(diffuse[S] / expected - 1) < 0.03      # sampling noise
    assert abs(power_q[is_small_q].mean() / expected - 1) < 0.05

# Threshold: roots of the model against the closed formula
for A in (0.1, 0.4, 0.8, 0.95):
    for S in (0.2, 0.5, 0.9, 1.0):
        root = crossing_rate(S, A)
        assert abs(root / (disorder_rate * (1 - A) / A) - 1) < 1e-8
    s_grid = np.linspace(0, 1, 101)
    limit = disorder_rate * (1 - A) / A
    assert np.all(np.diff(resistivity(s_grid, A, 1.05 * limit)) > 0)
    assert np.all(np.diff(resistivity(s_grid, A, 0.95 * limit)) < 0)
for A in (-0.3, 0.0):
    g = np.logspace(-4, 3, 50)
    assert np.all(resistivity(0.8, A, g) < resistivity(0.0, A, g))

# Changed carrier law and order-dependent phonon rate
for A in (0.4, 0.8):
    root = crossing_rate(0.9, A, power=1)
    assert abs(root / (disorder_rate * (0.9 / A - 1)) - 1) < 1e-8
    for b in (-0.1, 0.1):
        root = crossing_rate(0.9, A, b=b)
        assert abs(root / (disorder_rate * (1 - A) / (A + b)) - 1) < 1e-8


def carrier_number(V, Q=1.4, k_fermi=1.0, points=40001):
    """Fermi-surface sum along Q from plane-wave bands, atomic units."""
    dk = Q / points
    k = -Q / 2 + dk * (np.arange(points) + 0.5)
    waves = k[:, None] + Q * np.arange(-2, 3)
    ham = np.zeros((points, 5, 5))
    idx = np.arange(5)
    ham[:, idx, idx] = waves**2 / 2
    ham[:, idx[:-1], idx[1:]] = V
    ham[:, idx[1:], idx[:-1]] = V
    energy, vec = np.linalg.eigh(ham)
    velocity = np.einsum("kg,kgn->kn", waves, vec**2)
    occupied = energy < k_fermi**2 / 2
    return np.sum(velocity**2 * occupied) * dk / (2 * np.pi**2)


free_number = carrier_number(0.0)
assert abs(free_number * 3 * np.pi**2 - 1) < 5e-4     # grid endpoint error
loss_1 = free_number - carrier_number(0.004)
loss_2 = free_number - carrier_number(0.008)
# The formula is first order in V; the tolerance covers the next order
assert abs(loss_1 / (1.4 * 0.004 / (2 * np.pi)) - 1) < 0.03
assert abs(loss_2 / loss_1 - 2) < 0.06


def debye_rate(T):
    """Phonon transport rate in eV for a Debye coupling spectrum."""
    top = K_EV * debye_T

    def integrand(w):
        x = w / (2 * K_EV * T)
        spectrum_over_w = 2 * coupling * w**3 / top**4
        return spectrum_over_w * (x / np.sinh(x))**2
    return 4 * np.pi * K_EV * T * quad(integrand, 0, top)[0]


def linear_rate(T):
    return 2 * np.pi * coupling * K_EV * T


assert abs(debye_rate(10 * debye_T) / linear_rate(10 * debye_T) - 1) < 1e-3

# Smallest A with a crossover below the ordering temperature
g_order = linear_rate(order_T)
A_min = disorder_rate / (disorder_rate + g_order)
for factor, sign in ((0.99, -1), (1.01, 1)):
    A = A_min * factor
    change = resistivity(0.8, A, g_order) - resistivity(0.0, A, g_order)
    assert change * sign > 0

# Worked example
k_f = (3 * np.pi**2 * density_au)**(1 / 3)
fermi_eV = k_f**2 / 2 * HARTREE_EV
print(f"Cell edge: {cell:.2f} angstrom; carriers: {density:.4f} angstrom^-3")
print(f"Disorder rate hbar/tau: {disorder_rate:.3f} eV")
print(f"Residual resistivity r0: {r0:.3f} microohm cm")
print(f"Phonon coupling: {coupling:.2f}; Debye temperature: {debye_T:.0f} K")
print(f"Ordering T: {order_T:.0f} K; rough melting T: {melt_T:.0f} K")
print(f"Phonon rate at ordering T: {g_order:.4f} eV")
print(f"Smallest A for crossover below ordering T: {A_min:.3f}")
for S, value in diffuse.items():
    print(f"Diffuse power S={S:.1f}: sampled {value:.4f}, "
          f"formula {3 / 16 * (1 - S**2):.4f}")
print(f"Plane-gap carrier loss ratio, V doubled: {loss_2 / loss_1:.3f}")
print(f"Plane-gap loss / first-order formula: "
      f"{loss_1 / (1.4 * 0.004 / (2 * np.pi)):.3f}")
for A in (0.4, 0.8):
    g_star = crossing_rate(0.9, A)
    r_star = resistivity(0.0, A, g_star) - r0
    T_star = g_star / (2 * np.pi * coupling * K_EV)
    T_debye = brentq(lambda T: debye_rate(T) - g_star, 50, 10000)
    total = disorder_rate + g_star
    path = k_f / (total / HARTREE_EV) * BOHR_ANG
    ordered_ph = r_star / (1 - A * 0.9**2)
    print(f"--- A = {A:.1f}")
    print(f"Threshold phonon rate: {g_star:.4f} eV")
    print(f"Threshold r_ph: {r_star:.3f} microohm cm = "
          f"{r_star / AU_RES:.4f} atomic units")
    print(f"Total resistivity at threshold: {r0 + r_star:.3f} microohm cm")
    print(f"Same threshold, ordered-state r_ph, S=0.9: "
          f"{ordered_ph:.3f} microohm cm")
    print(f"Crossover T: linear {T_star:.1f} K, Debye {T_debye:.1f} K")
    linear_loss = crossing_rate(0.9, A, power=1) / disorder_rate * r0
    print(f"Threshold, linear loss A*S, S=0.9: {linear_loss:.3f} microohm cm")
    for b in (-0.1, 0.1):
        shifted = crossing_rate(0.9, A, b=b) / disorder_rate * r0
        print(f"Threshold, phonon change b={b:+.1f}: {shifted:.3f} microohm cm")
    print(f"Mean free path at threshold, S=0: {path:.1f} angstrom")
    print(f"Disordered-state rate / assumed full-order {gap:.1f} eV gap: {total / gap:.3f}")
    print(f"Thermal smearing kT/E_F at crossover: "
          f"{K_EV * T_star / fermi_eV:.4f}")
print("--- Resistivity in microohm cm at S = 0, 0.5, 0.9 (linear phonon law)")
for A, T in ((0.4, 300.0), (0.4, 600.0), (0.8, 300.0), (0.8, 600.0)):
    values = [resistivity(S, A, linear_rate(T)) for S in (0.0, 0.5, 0.9)]
    phonon_part = resistivity(0.0, A, linear_rate(T)) - r0
    print(f"A={A:.1f}, T={T:.0f} K, r_ph={phonon_part:.3f}: "
          + ", ".join(f"{v:.3f}" for v in values))
print(f"Fermi energy: {fermi_eV:.3f} eV")
print("all good")
```

It prints:

```
Cell edge: 3.75 angstrom; carriers: 0.0759 angstrom^-3
Disorder rate hbar/tau: 0.140 eV
Residual resistivity r0: 9.951 microohm cm
Phonon coupling: 0.15; Debye temperature: 280 K
Ordering T: 660 K; rough melting T: 1200 K
Phonon rate at ordering T: 0.0536 eV
Smallest A for crossover below ordering T: 0.723
Diffuse power S=0.0: sampled 0.1876, formula 0.1875
Diffuse power S=0.4: sampled 0.1569, formula 0.1575
Diffuse power S=0.8: sampled 0.0680, formula 0.0675
Plane-gap carrier loss ratio, V doubled: 1.985
Plane-gap loss / first-order formula: 0.992
--- A = 0.4
Threshold phonon rate: 0.2100 eV
Threshold r_ph: 14.926 microohm cm = 0.6866 atomic units
Total resistivity at threshold: 24.877 microohm cm
Same threshold, ordered-state r_ph, S=0.9: 22.080 microohm cm
Crossover T: linear 2585.7 K, Debye 2587.4 K
Threshold, linear loss A*S, S=0.9: 12.439 microohm cm
Threshold, phonon change b=-0.1: 19.902 microohm cm
Threshold, phonon change b=+0.1: 11.941 microohm cm
Mean free path at threshold, S=0: 28.5 angstrom
Disordered-state rate / assumed full-order 1.0 eV gap: 0.350
Thermal smearing kT/E_F at crossover: 0.0341
--- A = 0.8
Threshold phonon rate: 0.0350 eV
Threshold r_ph: 2.488 microohm cm = 0.1144 atomic units
Total resistivity at threshold: 12.439 microohm cm
Same threshold, ordered-state r_ph, S=0.9: 7.067 microohm cm
Crossover T: linear 430.9 K, Debye 440.7 K
Threshold, linear loss A*S, S=0.9: 1.244 microohm cm
Threshold, phonon change b=-0.1: 2.843 microohm cm
Threshold, phonon change b=+0.1: 2.211 microohm cm
Mean free path at threshold, S=0: 57.0 angstrom
Disordered-state rate / assumed full-order 1.0 eV gap: 0.175
Thermal smearing kT/E_F at crossover: 0.0057
--- Resistivity in microohm cm at S = 0, 0.5, 0.9 (linear phonon law)
A=0.4, T=300 K, r_ph=1.732: 11.683, 10.217, 5.359
A=0.4, T=600 K, r_ph=3.464: 13.415, 12.141, 7.921
A=0.8, T=300 K, r_ph=1.732: 11.683, 11.494, 10.291
A=0.8, T=600 K, r_ph=3.464: 13.415, 13.659, 15.211
Fermi energy: 6.534 eV
all good
```
